Does a good sigmoidal fit identify the amorphization mechanism?

**Question**

I implant GaAs at about 80 K with a medium-mass ion at 100 keV and extract the amorphous fraction f from ion channeling at a dozen fluences Φ. The points form an S-shaped curve. A defect-stimulated growth law with two cross-sections fits them well: R² is close to 1, and χ² is acceptable for my error bars. May I conclude that amorphous material already present stimulates further amorphization in my samples? If not, what would such a conclusion require?

**Answer**

No. The fit shows that the stimulated law is compatible with your points, which is a weaker statement. To see how much weaker, generate data from a different mechanism, so that the truth is known, and fit the stimulated law to them. I use double overlap, in which no growth is stimulated by amorphous material.

**The mechanism that generates the data**

Let each ion damage an area a around its impact point, and let impacts be independent and uniform. "Double overlap" here means two overlaps after the first hit, so a point turns amorphous at its third hit. If M ions fall on a surface A, each covers a given point with probability a/A. For large A at fixed Φ = M/A the number of hits is Poisson distributed with mean

x = aΦ.

The point is still crystalline if it has had 0, 1 or 2 hits, so

f = F(x) = 1 − e^(−x) (1 + x + x²/2).

Differentiating, the exponential contributes +e^(−x)(1 + x + x²/2) and the bracket contributes −e^(−x)(1 + x). What remains is

dF/dx = e^(−x) x²/2.

This is the probability of exactly two hits: only such points can be converted by the next one. For small x the exponential is nearly 1, and integration gives F ≈ x³/6.

**The law that is fitted**

The stimulated law is

df/dΦ = (1 − f)(σa + σs f).

Here σa describes direct amorphization by one ion, and σs describes additional conversion in proportion to the amorphous fraction already present. Write S = σa + σs. Because σa + σs f + σs(1 − f) = S,

1/[(1 − f)(σa + σs f)] = (1/S) [1/(1 − f) + σs/(σa + σs f)].

Integrating from f0 at Φ = 0, and multiplying by S,

ln[(σa + σs f)/(1 − f)] − ln[(σa + σs f0)/(1 − f0)] = SΦ.

For an initially perfect crystal f0 = 0, so σa + σs f = (1 − f) σa e^(SΦ). Collecting the terms in f,

f = σa (e^(SΦ) − 1)/(σs + σa e^(SΦ)).

The curve starts as σaΦ. Its second derivative is (df/dΦ)(σs − σa − 2σs f), so it is S-shaped when σs > σa, with its inflection at f = (σs − σa)/(2σs). An S shape therefore belongs to both mechanisms.

**One data set**

I take a = 5 nm² and Gaussian noise of standard deviation s = 0.03 in f. Since 1 nm⁻² = 10¹⁴ cm⁻², half the material is amorphous at x = 2.674, or

Φ = 2.674/(5 nm²) = 0.535 nm⁻² = 5.35×10¹³ cm⁻².

Twelve equally spaced fluences run from 3×10¹³ to 1×10¹⁴ cm⁻². Here is one draw of the noise, not selected for its outcome, with every second fluence shown (in 10¹³ cm⁻²):

Φ | data | overlap fit | stimulated fit
3.00 | 0.165 | 0.193 | 0.218
4.27 | 0.347 | 0.364 | 0.361
5.55 | 0.562 | 0.528 | 0.515
6.82 | 0.671 | 0.666 | 0.659
8.09 | 0.785 | 0.772 | 0.776
9.36 | 0.819 | 0.849 | 0.860

Over all twelve points the overlap fit has χ² = 10.70 and R² = 0.984. The stimulated fit has χ² = 14.46 and R² = 0.979, with σa = 0.448 nm² and σs = 3.94 nm². The 5% rejection limits are 19.68 for the one-parameter overlap model and 18.31 for the two-parameter stimulated model. Both are accepted. Yet the fitted σs describes a process that is absent from the model that made the data.

The two fits are not equally good. With known noise, AIC is χ² plus twice the number of parameters, apart from a common constant. It favours overlap here by 14.46 + 4 − (10.70 + 2) = 5.76. That is evidence between two named candidates, and you would not have it if you had fitted only the stimulated law.

**Why the wrong law fits**

Compare the growth rates per unit of remaining crystal. For overlap, dividing df/dΦ = a e^(−x)x²/2 by 1 − f = e^(−x)(1 + x + x²/2) gives

h = a (x²/2)/(1 + x + x²/2).

Since F increases steadily, x can be regarded as a function of f, and the overlap curve obeys

df/dΦ = (1 − f) h(f).

This has the form of growth controlled by the amorphous fraction, although no such control was put in. The stimulated law replaces h(f) by the straight line σa + σs f. With the best noise-free parameters for this range, σa = 0.447 and σs = 3.907 nm², the rates in nm² are:

f | overlap h | straight line
0.01 | 0.31 | 0.49
0.20 | 1.59 | 1.23
0.50 | 2.47 | 2.40
0.80 | 3.17 | 3.57

The line is too high at small f, too low at 0.2 and slightly too low at 0.5, and too high again at 0.8. The stimulated curve accordingly starts ahead, falls behind, and then overtakes. Because f accumulates the rate, errors of opposite sign partly cancel: the root-mean-square gap between the noise-free curves is only 0.011, about a third of the noise.

The rewriting is more general than this example. Any smooth curve with positive slope can be inverted to Φ(f), and its slope can then be written as a function of f. A single noise-free curve can reject the straight-line law, but it cannot exclude every rate that depends on f.

There is one subtlety at the origin. For small f, x ≈ (6f)^(1/3), so

h ≈ (a/2)(6f)^(2/3).

This vanishes at f = 0, and the rate equation then also allows f to stay at zero, or to leave zero at some later fluence. The overlap curve is the branch that leaves at Φ = 0. The hit count fixes that choice; the equation for f alone does not.

**How much data would tell the two apart?**

Let gᵢ be the best stimulated curve for noise-free overlap data Fᵢ, and let rᵢ = Fᵢ − gᵢ. Define

R = Σ rᵢ², λ = R/s².

Real data are Fᵢ + s εᵢ, with independent εᵢ of unit variance. Refitting shifts the two parameters by small amounts δ₁ and δ₂. To first order the residuals divided by s are

rᵢ/s + εᵢ − (1/s) Σⱼ (∂gᵢ/∂θⱼ) δⱼ.

Because g was already the best noise-free fit, r is orthogonal to both derivative vectors, so the shifts cannot reduce it. They remove just two of the N noise components. The cross term between r and ε averages to zero, leaving

mean χ²(stimulated) ≈ N − 2 + λ.

The overlap model is correct and has one parameter, so its mean χ² is about N − 1. Hence

mean [χ²(stimulated) − χ²(overlap)] ≈ λ − 1.

The −1 is the advantage of the extra parameter. For the limited range used above, 3×10¹³ to 1×10¹⁴ cm⁻², and s = 0.03,

λ = 12 × (0.0113/0.03)² ≈ 1.7.

The expected difference is 0.7, while the cross term 2Σrᵢεᵢ/s alone has standard deviation 2√λ ≈ 2.6. Which model has the lower χ² is therefore largely a matter of the particular noise.

I fitted 800 data sets for each of four designs. The wide range has twelve fluences in geometric progression from 8×10¹² to 1.6×10¹⁴ cm⁻², so the spacing changes as well as the range. The last two columns give the fraction of sets in which the stimulated law passes the 5% test, and the fraction in which it has the lower χ².

range, noise | λ | passes | lower χ²
limited, 0.03 | 1.7 | 0.88 | 0.38
limited, 0.01 | 15.2 | 0.23 | 0.04
wide, 0.03 | 6.7 | 0.64 | 0.14
wide, 0.01 | 60.3 | 0.00 | 0.00

The mean χ² differences were 0.73, 14.44, 5.73 and 59.13, close to λ − 1 in each case. In the first row the wrong law passes in 88% of the sets, against 94% for the right one. AIC, which charges for the second parameter, still prefers the wrong law in 17%.

So the ambiguity is conditional. At noise 0.03 the wide range helps, but the wrong law still passes more often than not. At noise 0.01 even the limited range usually rejects it, and with the wide range none of the 800 sets accepted it. Zero out of 800 does not mean impossible, but it is strong discrimination between these two laws.

**Can the low-fluence slope settle it?**

In principle the contrast is large: on a log-log plot overlap starts with slope 3 and the stimulated law with slope 1. There are two difficulties.

The first is signal size. At 8×10¹² cm⁻², x = 0.4 and overlap gives f ≈ 0.008. The stimulated curve fitted to the limited range extrapolates to about 0.041. That is a factor of five, but a difference of only 0.033, about one standard deviation at noise 0.03.

The second is that slope 3 requires hits to be remembered. Suppose stored damage recovers one step at a time, with ρ recovery events per mean interval between hits. Let p₀, p₁ and p₂ be the fractions of crystalline material with 0, 1 and 2 stored hits. Then

dp₁/dx = p₀ − (1 + ρ)p₁ + ρp₂,
dp₂/dx = p₁ − (1 + ρ)p₂,
df/dx = p₂.

For ρ much larger than 1, p₁ and p₂ settle after a short transient. Setting their derivatives to zero gives p₂ ≈ p₁/ρ and p₁ ≈ p₀/ρ to leading order. While f is small p₀ ≈ 1, so

df/dx ≈ 1/ρ².

The growth after the transient is linear in fluence, although three hits are still needed. A linear onset therefore does not prove direct amorphization. Changing the flux helps here: ρ is inversely proportional to flux, so in this limit f at fixed fluence grows as the flux squared.

**A more direct experiment**

The models differ in what the crystal remembers. In the overlap model two samples with equal f can contain different numbers of once- and twice-hit points. In the stimulated law as written, f is the whole state. So change the hidden damage while holding f fixed.

Implant to f0 = 0.5. Then anneal one sample so that, ideally, damage in the crystalline part disappears while the amorphous part stays. Implant both samples with a further 1.6×10¹³ cm⁻², which is x₂ = 5 × 0.16 = 0.8.

In the overlap model the annealed crystal has to collect three new hits. Its gain is

(1 − f0) F(x₂) = 0.5 × [1 − e^(−0.8)(1 + 0.8 + 0.32)] = 0.024.

A spatial simulation agrees: disks of 81 cells falling on a periodic surface of 600 × 600 cells, averaged over six runs, also gave 0.024. Without the anneal the earlier hits count, and the gain is F(3.474) − F(2.674) = 0.174.

For the stimulated law, insert f0 = 0.5 in the general solution. With S = 4.354 nm²,

(σa + σs f)/(1 − f) = [(0.447 + 3.907 × 0.5)/0.5] e^(4.354 × 0.16) ≈ 9.64 nm².

Solving for f,

f = (9.64 − 0.447)/(3.907 + 9.64) ≈ 0.679.

The gain is 0.179, with or without the anneal. The ordinary continuation thus separates the models by 0.005, and the annealed one by 0.155. A gain is the difference of two readings, so its noise is √2 × 0.03 = 0.042, and the separation is 3.65 standard deviations from one pair of measurements, if the predicted gains are taken as exact. Uncertainty in the fitted cross-sections lowers this a little. The reading error of the starting f is already counted in the √2, and it partly cancels if the predicted gain is calculated from that same reading: a reading too high by e lowers the measured gain by e and the stimulated prediction by about 0.17e. With both effects included, the separation in this example is about 3.8 standard deviations.

The anneal must be characterized. If it resets each crystalline point with probability p, regardless of its hit count, the overlap gain is 0.024p + 0.174(1 − p). At p = 0.5 this is 0.099, and the separation falls to about 1.9 standard deviations. Measure f again after the anneal, count the gain from that reading, and recalculate both predicted gains for the new f. The anneal may shrink the amorphous regions, and even if it does not, the channeling signal can fall because damaged crystal has recovered. Such a signal also builds up again during the second implant and belongs in the overlap prediction: if once- and twice-hit material gives 5% of the amorphous signal, it adds 0.5 × 0.05 × e^(−0.8)(0.8 + 0.32) ≈ 0.013 to the gain after an ideal anneal. And if the stimulation comes from defects in the crystalline part rather than from amorphous material, the anneal weakens that stimulation too. The experiment tests whether f alone controls growth; it does not test every mechanism that could be called defect-stimulated.

**How this compares with real GaAs**

The damage area of 5 nm² and the resulting half-amorphous fluence of about 5×10¹³ cm⁻² are round values in a rough, plausible regime for cold GaAs and a medium-mass ion; they are not measured constants. The assumption that hits are remembered can depend strongly on temperature. At a flux of 10¹² cm⁻² s⁻¹ a point is hit at 5×10⁻¹⁴ × 10¹² = 0.05 s⁻¹, once in 20 s on average. With a chosen recovery barrier of 0.8 eV and attempt rate of 10¹³ s⁻¹, recovery is negligible at 80 K. At 300 K it proceeds at 0.36 s⁻¹, so ρ ≈ 7, and f at the nominal half-amorphous fluence falls from 0.50 to 0.034. The simple overlap curve should not be carried over to room temperature under these conditions. The barrier decides this: at the same flux and attempt rate, recovery with a barrier of 0.2 eV would outpace the hits even at 80 K, while with 1.0 eV it would be negligible at 300 K. Other effects are small for the chosen inputs. Beam heating is 1.6 K for a thermal contact of 0.01 W cm⁻² K⁻¹. At the top of the wide range, a sputter yield of 5 removes 0.18 nm, and the implanted atoms make up 0.04 atomic % of a 100 nm layer.

Two effects on the measured curve matter more for the fits. Channeling also responds to damaged crystal. If once- and twice-hit material gives 5% of the amorphous signal, it adds up to 0.029, about as much as the larger of the two noise levels used here. Separately, a spread of the damage area over the probed depth, taken as a gamma distribution with fixed mean and a standard deviation of 20%, changes f by up to 0.024. I refitted both simple laws to noise-free curves altered in these ways, over the wide range, and divided the squared misfit by 0.01²:

altered curve | overlap | stimulated
damaged-crystal signal | 22 | 30
spread of damage area | 10 | 75

Without either effect the values would be 0 and 60. Over this wide range, the spread of damage area leaves the difference in misfit between the two laws nearly unchanged. The damaged-crystal signal removes most of that difference, and at noise 0.01 it would often make the simple overlap fit fail although overlap is the true mechanism: the mean χ² would be near 11 + 22 = 33, against a limit of 19.68. At noise 0.03 the added 22 shrinks ninefold, to about 2.4, and the fit would usually pass. A bad fit may thus condemn the description of the measurement rather than the mechanism.

**What you can claim**

From your present fit you can report that the stimulated law describes f over the measured range, and quote σa and σs as parameters of that description. To argue for the mechanism, fit the competing models to the same points and calculate λ for your own fluences and noise. If λ is only a few, the curve has little power to decide. Then reduce the noise, extend the range to lower fluences (points added only near saturation hardly help in this example), or use an experiment such as the interrupted implant, in which the mechanisms predict different responses at the same f. The numerical output below gives the full data set and the remaining fit statistics.

Calculated quantities

```
damage area 5.0 nm^2; noise 0.03; points 12
limited range 3.0e+13 to 1.0e+14 cm^-2
wide range 8.0e+12 to 1.6e+14 cm^-2
half-amorphous fluence 5.348e+13 cm^-2, x = 2.674
fluence(1e13 cm^-2)  true f  data  overlap fit  stimulated fit
  3.00   0.191   0.165   0.193   0.218
  3.64   0.274   0.292   0.277   0.287
  4.27   0.360   0.347   0.364   0.361
  4.91   0.444   0.444   0.448   0.438
  5.55   0.524   0.562   0.528   0.515
  6.18   0.597   0.627   0.601   0.590
  6.82   0.662   0.671   0.666   0.659
  7.45   0.719   0.658   0.723   0.722
  8.09   0.768   0.785   0.772   0.776
  8.73   0.810   0.824   0.814   0.822
  9.36   0.846   0.819   0.849   0.860
 10.00   0.875   0.910   0.878   0.890
overlap fit: area 5.030 nm^2, chi2 10.70, R2 0.9842
stimulated fit: sa 0.448, ss 3.942 nm^2
stimulated fit: chi2 14.46, R2 0.9787
5% chi2 limits: overlap 19.68, stimulated 18.31
noise-free fit, limited: sa 0.447, ss 3.907 nm^2, rms gap 0.0113
noise-free fit, wide: sa 0.346, ss 4.556 nm^2, rms gap 0.0224
800 data sets per row; last four columns are fractions
range noise lambda mean-dchi2 stim-pass over-pass stim-lower-chi2 stim-lower-AIC
limited  0.03   1.69   0.73 0.882 0.938 0.378 0.169
limited  0.01  15.24  14.44 0.231 0.953 0.041 0.024
wide     0.03   6.70   5.73 0.644 0.950 0.141 0.076
wide     0.01  60.34  59.13 0.000 0.958 0.000 0.000
rate per crystalline area (nm^2): f, overlap, stimulated line
0.01 0.310 0.487
0.20 1.586 1.229
0.50 2.466 2.401
0.80 3.171 3.573
log slope at 2e11 cm^-2: overlap 2.993, stimulated 1.003
added fluence after f=0.5: 1.6e+13 cm^-2
gain without anneal: overlap 0.174, stim 0.179
gain after anneal: overlap 0.024 (simulated 0.024), stim 0.179
separation after anneal 3.65 standard deviations
damaged-crystal weight 0.05: largest signal 0.029
area spread 20%: largest change in f 0.024
damaged-crystal signal, wide, noise 0.01: lambda overlap 21.95, stim 30.07
spread of damage area, wide, noise 0.01: lambda overlap 9.56, stim 75.41
flux 1e+12 cm^-2 s^-1: mean wait between hits 20.0 s
barrier 0.8 eV, attempt rate 1e+13 s^-1: recovery at 300 K 0.364 s^-1
f at half fluence with recovery: 80 K 0.5000, 300 K 0.03396
100 keV, contact 0.01 W cm^-2 K^-1: heating 1.60 K
sputter yield 5: recession 0.180 nm at top fluence
implanted atoms in 100 nm: 0.036 atomic % at top fluence
```
